# Estimating Where Dopant Clustering Freezes During Constant-Rate Cooling

A calculation of the active dopant density after an anneal needs an equilibrium constant for clustering, and someone must decide at which temperature to evaluate it. Suppose that clustering reaches equilibrium during the hold and that the cooling is slow. The hold temperature is then too high, because clusters keep forming during the first part of the cooling. Room temperature is far too low, because the dopants stopped moving long before. The useful choice is the temperature at which the cluster population falls out of equilibrium.

## The estimate

Suppose that a small departure of the cluster population from equilibrium decays with the relaxation time

\[
\tau(T)=\tau_0e^{E/kT},
\]

where \(E>0\) is an activation energy and \(k\) is Boltzmann's constant. The sample cools at constant rate \(q=-dT/dt>0\). Energies are in eV and temperatures in K, so \(k=8.617\times10^{-5}\) eV/K.

Since \(\ln\tau=\ln\tau_0+E/kT\),

\[
\frac{d\ln\tau}{dt}=-\frac{E}{kT^2}\frac{dT}{dt}=\frac{Eq}{kT^2}.
\]

The relaxation time therefore changes appreciably, by a factor of about \(e\), in the time \(kT^2/(Eq)\). While \(\tau\) is much shorter than this, the population follows equilibrium. Once \(\tau\) is much longer, relaxation slows down faster than it can act. The crossover \(T_f\) is where the two times match:

\[
\tau(T_f)=\frac{kT_f^2}{Eq}.
\]

Because \(d\tau/dt=\tau\,Eq/(kT^2)\), this is the same condition as \(d\tau/dt=1\).

To solve it, put \(x=E/kT_f\), so that \(T_f=E/(kx)\). The right side becomes \(E/(kqx^2)\), and

\[
x^2e^x=\Lambda,\qquad \Lambda=\frac{E}{kq\tau_0}.
\]

The positive square root is \(xe^{x/2}=\sqrt\Lambda\). Halving both sides gives \((x/2)e^{x/2}=\sqrt\Lambda/2\). The principal Lambert function \(W\) is defined by \(W(s)e^{W(s)}=s\), hence

\[
x=2W\!\left(\tfrac12\sqrt\Lambda\right),\qquad T_f=\frac{E}{kx}.
\]

By hand, one iterates \(x=\ln\Lambda-2\ln x\).

The dependence on cooling rate follows from \(x+2\ln x=\ln(E/k\tau_0)-\ln q\). Differentiation gives \((1+2/x)\,dx=-d\ln q\), while \(dT_f=-T_f\,dx/x\). Thus

\[
\frac{dT_f}{d\ln q}=\frac{T_f}{x+2}.
\]

For large \(x\) the dependence is weak. Multiplying every kinetic rate by \(s\) divides \(\tau_0\) by \(s\). Only the product \(q\tau_0\) enters \(\Lambda\), so this has the same effect as replacing \(q\) by \(q/s\).

A tempting alternative compares \(\tau\) with \(T/q\), the time needed to cool to absolute zero. That time is longer than the matching time by the factor \(E/kT=x\), and it puts freezing too low.

## What the matching rule leaves out

Freezing is gradual, so the rule needs a measure of its error. Let \(y\) be a quantity that relaxes linearly towards its equilibrium value:

\[
\frac{dy}{dt}=-\frac{y-y_{\rm eq}(T)}{\tau(T)}.
\]

Define the amount of relaxation still to come,

\[
u(T)=\int_0^T\frac{dT'}{q\tau(T')}.
\]

Then \(du/dt=-1/\tau\), and dividing the two rates gives \(dy/du=y-y_{\rm eq}\), or

\[
\frac{d}{du}\left(ye^{-u}\right)=-y_{\rm eq}e^{-u}.
\]

Integrating from the end of cooling, \(u=0\), to its start, \(u=u_0\), gives

\[
y_{\rm final}=\int_0^{u_0}y_{\rm eq}e^{-u}\,du+y_{\rm start}e^{-u_0}.
\]

If \(u_0\gg1\), the initial state is forgotten and the upper limit may be taken to infinity. The frozen value is then an average of past equilibrium values with weight \(e^{-u}\).

To find \(u(T)\), put \(X=E/kT\) and change the integration variable to \(s=E/kT'\). One integration by parts gives

\[
u=\Lambda\int_X^\infty\frac{e^{-s}}{s^2}ds
=\Lambda\frac{e^{-X}}{X^2}\left[1-\frac2X+O(X^{-2})\right].
\]

At \(T_f\), where \(X=x\) and \(\Lambda=x^2e^x\), this is \(u\simeq1-2/x\). The matching rule thus selects the temperature at which about one relaxation remains.

Now measure temperature from \(T_f\) in units of the width

\[
w=\frac{kT_f^2}{E}=\frac{T_f}{x},\qquad T=T_f+w\delta .
\]

Here \(X=x/(1+\delta/x)=x-\delta+\delta^2/x+O(x^{-2})\). Taking the logarithm of \(u=(x/X)^2e^{x-X}(1-2/X+\dots)\),

\[
\ln u=\delta+\frac{2\delta-\delta^2-2}{x}+O(x^{-2}).
\]

With \(L=\ln u\), replacing \(\delta\) by \(L\) in the small term inverts this to

\[
\delta=L+\frac{L^2-2L+2}{x}+O(x^{-2}).
\]

The averages of \(L\) and \(L^2\) come from \(\int_0^\infty u^se^{-u}du=\Gamma(1+s)\), whose expansion is \(1-\gamma s+\frac12(\gamma^2+\pi^2/6)s^2+\dots\), where \(\gamma=0.577\) is Euler's constant. The coefficients give \(\langle L\rangle=-\gamma\) and \(\langle L^2\rangle=\gamma^2+\pi^2/6\). If \(y_{\rm eq}\) is linear in \(T\), the frozen value equals the equilibrium value at

\[
T_{\rm fic}=T_f+w\left[-\gamma+\frac{\gamma^2+\pi^2/6+2\gamma+2}{x}+O(x^{-2})\right].
\]

For \(x\) of about 40 or more, the simple estimate is therefore high by roughly half a width. The variance of \(L\) is \(\pi^2/6\), so to leading order the temperatures that contribute have a standard deviation of \(1.28w\). The approach to this limit is slow: at \(x=41\) the exact weight gives \(1.16w\).

## A relaxation time from pairing

The smallest cluster is a pair, \(A+A\rightleftharpoons A_2\). Let \(A\) and \(P\) be the densities of isolated dopants and pairs, with \(N=A+2P\) fixed.

For the equilibrium constant, let \(N_s\) be the density of dopant sites and \(z\) the number of neighbours of each. There are \(zN_s/2\) neighbour bonds per volume. In a dilute system both ends are occupied with probability \((A/N_s)^2e^{B/kT}\), where \(B\) is the net binding energy. Hence

\[
K=\frac{P}{A^2}=\frac{z}{2N_s}e^{B/kT}.
\]

For the capture rate, take one dopant as an absorbing sphere of radius \(R\). The others approach with relative diffusivity \(2D\) and steady profile \(A(1-R/r)\). The inward flux is \(4\pi r^2(2D)AR/r^2=8\pi RDA\). Multiplying by \(A\) counts each pair twice, so pairs form at rate \(cA^2\) with \(c=4\pi RD\). Dissociation must balance this in equilibrium and has rate \(cP/K\).

Let \(f=2P/N\) be the bound fraction. Substituting \(A=N(1-f)\) and \(P=Nf/2\) into \(dP/dt=cA^2-cP/K\), then multiplying by \(2/N\), gives

\[
\frac{df}{dt}=2cN(1-f)^2-\frac{cf}{K}.
\]

Minus the derivative of the right side with respect to \(f\) is the decay rate of a small departure, \(1/\tau=4cA+c/K\). Equilibrium requires \(2KA^2+A=N\), so \(4KA=-1+\sqrt{1+8KN}\), and

\[
\frac1\tau=\frac cK\sqrt{1+8KN}.
\]

Let \(D=D_0e^{-E_m/kT}\), with \(E_m\) the activation energy of dopant diffusion, including any energy needed to form the defects that carry it. Differentiating \(\ln\tau=\ln K-\ln c-\frac12\ln(1+8KN)\) with respect to \(1/kT\) gives the local activation energy

\[
E=E_m+B\left[1-\frac{4KN}{1+8KN}\right].
\]

It tends to \(E_m+B\) when pairs are rare and dissociation controls the rate, and to \(E_m+B/2\) when \(KN\gg1\). If \(B\ll E_m\), the variation is small and a tangent Arrhenius law is sufficient.

## Aluminium in 4H-SiC

Take aluminium acceptors at \(N=10^{20}\) cm⁻³, held at 2000 K until pairing is in equilibrium and then cooled at 1 K/s. The rough parameters are \(N_s=4.8\times10^{22}\) cm⁻³, \(z=12\), \(D_0=10\) cm²/s, \(E_m=6\) eV and \(R=0.3\) nm. The binding \(B=0.5\) eV is an effective model value.

At a reference temperature of 1800 K, \(KN=0.314\) and \(c/K=5.985\times10^{-23}/3.139\times10^{-21}=0.0191\) s⁻¹. Therefore

\[
\tau=\frac{1}{0.0191\sqrt{1+8(0.314)}}\ {\rm s}=28\ {\rm s}.
\]

The local energy is \(E=6.32\) eV; between 1600 and 2000 K it changes only from 6.30 to 6.34 eV. The tangent prefactor is \(\tau_0=5.60\times10^{-17}\) s, so \(\Lambda=1.309\times10^{21}\) and

\[
x=48.62-2\ln(41.19)=41.19,\qquad T_f=1781\ {\rm K}\ (1508\ {}^\circ{\rm C}).
\]

The width is \(w=1781/41.19=43\) K, and the matching time is 43 s. In that time the rms travel of a dopant, \(\sqrt{6Dt}\), is 1.7 nm, comparable with the mean spacing \(N^{-1/3}=2.2\) nm. This closeness belongs to the example: the ratio of the two lengths at freezing depends on \(N\), \(R\) and \(K\).

## Comparison with the full cooling history

The nonlinear equation for \(f\) was integrated from 2000 to 1200 K with an implicit Runge–Kutta method. The "equivalent" temperature below is that at which the equilibrium bound fraction equals the frozen one.

| \(q\) (K/s) | \(T_f\) (K) | equivalent (K) | frozen \(f\) (%) |
|---|---|---|---|
| 0.1 | 1691 | 1670 | 34.55 |
| 1 | 1781 | 1759 | 31.65 |
| 10 | 1881 | 1856 | 28.84 |

At 1 K/s the estimate is 22 K high, about half a width. Evaluating equilibrium at \(T_f\) gives \(f=30.97\%\), close to the integrated 31.65%. Using the hold temperature gives 25.35%. The criterion \(\tau=T/q\) gives 1637 K, which is 122 K below the equivalent temperature.

The memory formula gives an offset of \((-0.577+5.13/41.19)w=-0.453w\), or 1761.4 K, against 1758.5 K from the integration. Two small terms account for most of the remaining 2.9 K. Direct integration of the linear law gives \(-0.467w\), so truncating the series costs 0.6 K. The other term is the curvature of \(f_{\rm eq}(T)\). To leading order in \(1/x\) the contributing temperatures have variance \((\pi^2/6)w^2\), so averaging a second-order Taylor expansion adds \(\frac12(\pi^2/6)w^2f''_{\rm eq}\) to the frozen fraction. Since \(f''_{\rm eq}>0\) and \(f'_{\rm eq}<0\), this lowers the equivalent temperature by about \(\frac12(\pi^2/6)w^2|f''_{\rm eq}/f'_{\rm eq}|\). The three equivalent temperatures and their fractions are points on the equilibrium curve; before rounding they are 34.55% at 1670.3 K, 31.65% at 1758.5 K and 28.84% at 1856.3 K. Their differences give \(|f''_{\rm eq}/f'_{\rm eq}|\simeq1.4\times10^{-3}\) K⁻¹ and a shift of about 2 K. At \(x=41\) the variance is in fact \(1.35w^2\), which makes the shift 1.8 K, and integrating the linear law with \(f_{\rm eq}(T)\) as its target gives the same 1.8 K. The nonlinearity of the pair equation adds 0.3 K and the variation of \(E\) with temperature about 0.1 K.

The slope formula gives 41.2 K per unit of \(\ln q\). Integrations at \(1.3q\) and \(q/1.3\) give 40.3 K. Most of the difference arises because the offset \(-0.45w\) grows in size with \(T_f\). Since \(w\propto T_f^2\), it changes the slope by \(-0.45\times2w/(x+2)=-0.9\) K.

The estimate fails when cooling is so fast that \(T_f\) reaches the hold temperature. At 2000 K, \(\tau=0.473\) s and \(kT^2/E=54.5\) K, so this happens near \(q=54.5/0.473\simeq115\) K/s. The failure is gradual: at 120 K/s the frozen fraction is 26.2%, still above the hold value, and at 1000 K/s it is 25.5%. Much faster cooling preserves the hold value of \(f\), and no freezing temperature below the hold exists.

## The real process

Anneals at roughly 1600–1800 °C are used to activate implanted aluminium in SiC, so a 2000 K (1727 °C) hold is realistic. The density is that of a heavily doped layer, and 1 K/s is a plausible furnace rate. The diffusion parameters are much less certain. With \(\tau_0\) fixed, changing the barrier by 0.3 eV moves \(T_f\) by 83 K in the same direction. Implantation also leaves native defects, which the model omits. If they made diffusion ten times faster throughout, \(T_f\) would fall by 90 K. They may also join the clusters, a change the pair model cannot size.

The model also stops at two dopants. Suppose instead that every neighbour bond contributed the same 0.5 eV and that clusters could grow without limit. A dopant inside a large precipitate has 12 neighbours and shares each bond with one of them, which gives 3 eV per dopant. The site fraction of isolated dopants in equilibrium with the precipitate would be about \(e^{-3\,{\rm eV}/kT_f}\simeq3\times10^{-9}\), far below the actual dopant fraction of \(2\times10^{-3}\), so nearly all the dopants would precipitate at equilibrium. The bound fractions above therefore illustrate how a population freezes; they do not predict the activation of aluminium in SiC.

Ionised acceptors repel each other. For potential energy \(kT\,r_c/r\), with \(r_c=e^2/(4\pi\epsilon_0\epsilon_rkT)\), steady flux to the sphere is reduced by

\[
F=\left[R\int_R^\infty\frac{e^{r_c/r}}{r^2}dr\right]^{-1}
=\frac{r_c/R}{e^{r_c/R}-1}.
\]

This follows from writing the drift-diffusion flux as \(4\pi r^2(2D)e^{-r_c/r}\,d(ne^{r_c/r})/dr\), with \(n\) the density of approaching dopants, and integrating outward from \(n(R)=0\). With \(\epsilon_r=10\), \(F=0.14\) at \(T_f\). Holding \(K\) fixed and replacing \(q\) by \(q/F\) raises \(T_f\) by 84 K. This treats every isolated acceptor as ionised. Neutral acceptors would not feel this repulsion, and screening by holes would weaken it, so this is a high estimate within the continuum model. The ionisation balance given below, taken at \(T_f\) with \(N_v\propto T^{3/2}\), leaves only about half of the acceptors ionised and a Debye length near 1.6 nm. Screening alone reduces the shift to about 60 K, and applying the repulsion only to encounters of two ionised acceptors reduces it to roughly 10 K.

Two other corrections are smaller than the unscreened 84 K. Before the capture profile becomes steady, the flux is larger by \(1+R/\sqrt{2\pi Dt}\), from the time-dependent profile \(A\{1-(R/r)\,{\rm erfc}[(r-R)/\sqrt{8Dt}]\}\). At the matching time this factor is 1.18, which would lower \(T_f\) by 7 K. That is too small, because the formula describes capture that is suddenly switched on, whereas here the departure from equilibrium builds up during cooling. Following the diffusion profile through the whole cooling, with the density at the sphere tied to the pairs by \(K\), lowers the equivalent temperature by about 16 K. This treats each pair as isolated in an infinite medium; since the diffusion length is comparable with the dopant spacing, the figure is uncertain by several kelvin. If the cooling rate varies as \(T^4\), as for radiative loss to cold surroundings at constant heat capacity, and equals 1 K/s at \(T_f\), integration gives an equivalent temperature 6 K lower.

Finally, isolated acceptors are not all ionised at the temperature of use. In the pair model their density after cooling at 1 K/s is \(A=6.8\times10^{19}\) cm⁻³. Without compensation, and with pairs assumed to supply no holes, the hole density \(p\) obeys \(p^2/(A-p)=(N_v/4)e^{-E_A/kT}\), where \(N_v\) is the effective valence-band density of states, 4 the assumed acceptor degeneracy and \(E_A\) the acceptor level. At 300 K, with \(N_v=2.5\times10^{19}\) cm⁻³, levels of 0.20 and 0.10 eV give \(4\times10^{17}\) and \(3\times10^{18}\) cm⁻³. These values are rough, since a separate acceptor level is itself doubtful at this doping. In the pair model, the freezing temperature and the clustering equilibrium together set approximately how many dopants remain isolated; the hole density needs this further calculation.
